# Charge-counting symmetry, Johnson-Nyquist noise and the noise-rectification relation: a program that tests the result

```python
"""
Fluctuation symmetry of charge counting between two leads, and its consequences.

Result under test, with lam = i*chi and A = eV/kT:
    F(lam) = F(-lam - A), F = growth rate of ln <exp(lam*N)>,
    S(V=0) = 4 k T G,  dS/dV = 2 k T d2I/dV2 at V = 0.
N    : electrons gained by the right lead;  eV = mu_left - mu_right, e > 0
I, S : current along the electron flow, one-sided zero-frequency noise
C_k  : k-th cumulant of N per unit time;  G = dI/dV at V = 0
eta  : shift of the barrier top divided by eV
Energies of the point contact are measured in kT from mu_right.
"""
from itertools import combinations
from math import factorial
import numpy as np
from scipy.special import expit
from scipy.constants import e, h, k

rng = np.random.default_rng(7)


def taylor_derivatives(function, half_width=0.4):
    """Derivatives 0..4 at zero from a polynomial through nine points."""
    nodes = np.linspace(-1.0, 1.0, 9)
    values = np.array([function(half_width * s) for s in nodes])
    coef = np.polynomial.polynomial.polyfit(nodes, values, 8)
    return np.array([coef[j] * factorial(j) / half_width**j for j in range(5)])


# ---- 1. Many-electron scattering: explicit sum over occupation states ----
# Modes 0,1 belong to the left lead and 2,3 to the right lead.
A_fock = 1.3
f_left, f_right = expit(0.9), expit(0.9 - A_fock)
raw = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
scatter, _ = np.linalg.qr(raw)          # unitary, no time-reversal symmetry
fill = np.array([f_left, f_left, f_right, f_right])
prob_fock = np.zeros(5)                 # N = -2 ... 2
for number in range(5):
    states = list(combinations(range(4), number))
    for start in states:
        weight = np.prod([fill[m] if m in start else 1 - fill[m]
                          for m in range(4)])
        for end in states:
            amplitude = (np.linalg.det(scatter[np.ix_(end, start)])
                         if number else 1.0)
            gained = sum(m > 1 for m in end) - sum(m > 1 for m in start)
            prob_fock[gained + 2] += weight * abs(amplitude)**2
eigen_trans = np.linalg.svd(scatter[2:, :2], compute_uv=False)**2
prob_channels = np.array([1.0])
for trans in eigen_trans:
    up = trans * f_left * (1 - f_right)
    down = trans * f_right * (1 - f_left)
    prob_channels = np.convolve(prob_channels, [down, 1 - up - down, up])
assert np.allclose(prob_fock, prob_channels, atol=1e-12)
for n in (1, 2):
    assert np.isclose(prob_fock[2 + n] / prob_fock[2 - n],
                      np.exp(n * A_fock), rtol=1e-9)

# ---- 2. Time evolution of a finite chain against the energy integral ----
# Unit of energy: hopping J; unit of time: hbar/J.
sites, kT_chain, mu_l, mu_r = 130, 0.5, 0.4, -0.4
bond, site_energy = 0.7, 0.6
A_chain = (mu_l - mu_r) / kT_chain
h_left = -(np.eye(sites, k=1) + np.eye(sites, k=-1))
h_right = h_left.copy()
h_right[0, 0] = site_energy
zero = np.zeros((sites, sites))
h_full = np.block([[h_left, zero], [zero, h_right]])
h_full[sites - 1, sites] = h_full[sites, sites - 1] = -bond


def thermal_occupation(matrix, mu):
    energy, vec = np.linalg.eigh(matrix)
    return (vec * expit(-(energy - mu) / kT_chain)) @ vec.T


occupation = np.block([[thermal_occupation(h_left, mu_l), zero],
                       [zero, thermal_occupation(h_right, mu_r)]])
levels, orbitals = np.linalg.eigh(h_full)


def log_generating(lam, time):
    u = (orbitals * np.exp(-1j * levels * time)) @ orbitals.T
    w = np.exp(lam * np.r_[np.zeros(sites), np.ones(sites)])
    evolved = (u.conj().T * w) @ u
    matrix = np.eye(2 * sites) - occupation + occupation @ (evolved / w[:, None])
    return np.linalg.slogdet(matrix)[1]


def chain_rate_dynamic(lam):
    return (log_generating(lam, 80.0) - log_generating(lam, 40.0)) / 40.0


def chain_rate_integral(lam):
    angle = (np.arange(4000) + 0.5) * np.pi / 4000
    energy = 2 * np.cos(angle)
    width = 2 * np.sin(angle)
    self_energy = (energy - 1j * width) / 2
    det = (energy - self_energy) * (energy - site_energy - self_energy) - bond**2
    trans = width**2 * bond**2 / abs(det)**2
    fl, fr = expit(-(energy - mu_l) / kT_chain), expit(-(energy - mu_r) / kT_chain)
    arg = trans * (fl * (1 - fr) * np.expm1(lam) + fr * (1 - fl) * np.expm1(-lam))
    return np.sum(np.log1p(arg) * width) * np.pi / 4000 / (2 * np.pi)


lam_1 = 0.7
lam_2 = -lam_1 - A_chain
rate_1, rate_2 = chain_rate_dynamic(lam_1), chain_rate_dynamic(lam_2)
rate_formula = chain_rate_integral(lam_1)
# One per cent allows for the decaying transient and the finite chain.
assert abs(rate_1 / rate_formula - 1) < 0.01
assert abs(rate_2 / rate_formula - 1) < 0.01

# ---- 3. Zeros of the one-attempt generating function ----
for _ in range(500):
    trans, fl, fr = rng.uniform(0.02, 0.98, 3)
    up, down = trans * fl * (1 - fr), trans * fr * (1 - fl)
    roots = np.roots([up, 1 - up - down, down])
    assert np.all(roots.real < 0)
    assert np.all(abs(roots.imag) < 1e-6 * abs(roots))

# ---- 4. Quantum point contact ----
temperature = 1.0                       # K
curvature_meV, top_meV, spacing_meV = 1.0, 0.15, 3.0
eta_used = 0.3
kT = k * temperature
meV = 1e-3 * e
slope = 2 * np.pi * kT / (curvature_meV * meV)
top = top_meV * meV / kT
dx = 0.02
x = np.arange(-60.0, 60.0 + dx / 2, dx)


def outcome_probabilities(A, eta=eta_used, heat=1.0, offset=0.0):
    """heat = T_left/T_right; offset = extra barrier height in kT."""
    y = (x - A) / heat
    trans = expit(slope * (x - top - offset - eta * A))
    return trans * expit(-y) * expit(x), trans * expit(-x) * expit(y)


def cumulants(A, **options):
    up, down = outcome_probabilities(A, **options)
    m1, m2 = up - down, up + down       # odd moments m1, even moments m2
    c3 = m1 - 3 * m2 * m1 + 2 * m1**3
    c4 = m2 - 4 * m1**2 - 3 * m2**2 + 12 * m2 * m1**2 - 6 * m1**4
    return np.array([m1, m2 - m1**2, c3, c4]).sum(axis=1) * dx


def generating_rate(lam, A, **options):
    up, down = outcome_probabilities(A, **options)
    return np.sum(np.log(1 + up * (np.exp(lam) - 1)
                         + down * (np.exp(-lam) - 1))) * dx


def voltage_derivatives(order, **options):
    return taylor_derivatives(lambda A: cumulants(A, **options)[order - 1])


bias = 50e-6                            # V
A_bias = e * bias / kT
from_F = taylor_derivatives(lambda s: generating_rate(s, A_bias))[1:]
assert np.allclose(from_F, cumulants(A_bias), rtol=1e-5, atol=1e-7)

chi = 2.5
F_chi = generating_rate(1j * chi, A_bias)
F_mirror = generating_rate(1j * (-chi + 1j * A_bias), A_bias)
assert abs(F_chi - F_mirror) < 1e-10 * abs(F_chi)
hot = generating_rate(1j * chi, A_bias, heat=1.2)
hot_mirror = generating_rate(-1j * chi - A_bias, A_bias, heat=1.2)
break_hot = abs(hot - hot_mirror) / abs(hot)
assert break_hot > 1e-3

d1, d2, d3 = (voltage_derivatives(j) for j in (1, 2, 3))
c_eq = cumulants(0.0)
assert np.isclose(d1[1], c_eq[1] / 2, rtol=1e-7)
assert abs(c_eq[2]) < 1e-12
assert abs(d1[2]) > 1e-3 and np.isclose(d1[2], d2[1], rtol=1e-6)
assert np.isclose(d3[1], c_eq[3] / 2, rtol=1e-5)
third_right = 1.5 * d2[2] - 0.25 * c_eq[3]
assert np.isclose(d1[3], third_right, rtol=1e-5)

trans_eq = expit(slope * (x - top))
minus_df = expit(x) * expit(-x)
mean_trans = np.sum(trans_eq * minus_df) * dx
mean_slope = np.sum(slope * trans_eq * (1 - trans_eq) * minus_df) * dx
assert np.isclose(d1[1], mean_trans, rtol=1e-7)
for eta in (0.0, 0.3, 0.5, 0.8):
    a1, a2 = voltage_derivatives(1, eta=eta), voltage_derivatives(2, eta=eta)
    assert np.isclose(a1[2], (1 - 2 * eta) * mean_slope, rtol=1e-6, atol=1e-9)
    assert np.isclose(a1[2], a2[1], rtol=1e-6, atol=1e-9)

# ---- 5. Interacting dot: infinite repulsion, two spins, rate equations ----
# Rates in units of the left tunnel rate; ratio = right rate / left rate.
dot_level = 0.8


def dot_rate(lam, A, ratio):
    level = dot_level + 0.3 * A
    fl, fr = expit(A - level), expit(-level)
    fill_rate = 2 * (fl + ratio * fr)
    empty_rate = (1 - fl) + ratio * (1 - fr)
    counted = np.array(
        [[-fill_rate, (1 - fl) + ratio * (1 - fr) * np.exp(lam)],
         [2 * (fl + ratio * fr * np.exp(-lam)), -empty_rate]])
    return np.linalg.eigvals(counted).real.max()


def dot_voltage_derivatives(order, ratio):
    return taylor_derivatives(
        lambda A: taylor_derivatives(lambda s: dot_rate(s, A, ratio))[order])


dot_results = {}
for ratio in (0.3, 3.0):
    assert np.isclose(dot_rate(0.6, 1.1, ratio), dot_rate(-1.7, 1.1, ratio),
                      rtol=1e-10)
    b1, b2 = (dot_voltage_derivatives(j, ratio) for j in (1, 2))
    assert np.isclose(b1[1], b2[0] / 2, rtol=1e-5)
    dot_results[ratio] = (b1, b2)
# At ratio 0.3 the rectification nearly cancels: absolute comparison.
b1, b2 = dot_results[0.3]
assert abs(b1[2] - b2[1]) < 1e-7
b1, b2 = dot_results[3.0]
assert abs(b1[2]) > 1e-3
assert np.isclose(b1[2], b2[1], rtol=1e-4)

# ---- 6. Numbers in laboratory units (two spins) ----
G = 2 * e**2 / h * d1[1]
G2 = 2 * e**3 / (h * kT) * d1[2]
S0 = 4 * e**2 * kT / h * c_eq[1]
S_slope = 4 * e**3 / h * d2[1]
assert np.isclose(S0 / (4 * kT * G), 1.0, rtol=1e-6)
assert np.isclose(S_slope / (2 * kT * G2), 1.0, rtol=1e-6)
plus, minus = cumulants(A_bias), cumulants(-A_bias)
I_plus, I_minus = (2 * e * kT / h * c[0] for c in (plus, minus))
S_plus, S_minus = (4 * e**2 * kT / h * c[1] for c in (plus, minus))
I_even, S_odd = (I_plus + I_minus) / 2, (S_plus - S_minus) / 2
finite_ratio = S_odd * bias / (4 * kT * I_even)

offset = spacing_meV * meV / kT
second = voltage_derivatives(1, offset=offset)
mismatch = 0.020                        # K, left lead warmer
w1 = voltage_derivatives(1, heat=1 + mismatch / temperature)
w2 = voltage_derivatives(2, heat=1 + mismatch / temperature)
series_ohm = 200.0                      # both leads together
lorenz = np.pi**2 / 3 * (k / e)**2
power_side = I_plus * bias / 2
hot_T = np.sqrt(temperature**2 + 2 * power_side * (series_ohm / 2) / lorenz)
frequency = 1e6                         # Hz

print("MANY-ELECTRON SCATTERER, A =", A_fock)
print(f"transmission eigenvalues: {eigen_trans[0]:.4f}, {eigen_trans[1]:.4f}")
print(f"P(1), P(-1): {prob_fock[3]:.5f}, {prob_fock[1]:.5f}")
print(f"P(1)/P(-1), exp(A): {prob_fock[3]/prob_fock[1]:.5f}, {np.exp(A_fock):.5f}")
print(f"P(2)/P(-2), exp(2A): {prob_fock[4]/prob_fock[0]:.5f}, {np.exp(2*A_fock):.5f}")
print(f"CHAIN DYNAMICS, A = {A_chain:.2f}, rates in J/hbar")
print(f"rate at lam = {lam_1:.2f}: {rate_1:.6f}")
print(f"rate at lam = {lam_2:.2f}: {rate_2:.6f}")
print(f"rate from energy integral: {rate_formula:.6f}")
print("POINT CONTACT, inputs")
print(f"temperature: {temperature:.2f} K; kT: {kT/meV:.5f} meV")
print(f"curvature energy: {curvature_meV:.2f} meV; barrier top: {top_meV:.2f} meV")
print(f"subband spacing: {spacing_meV:.1f} meV; eta: {eta_used:.2f}")
print("POINT CONTACT, V = 0")
print(f"thermal mean transmission: {mean_trans:.5f}")
print(f"thermal mean of kT*dtau/dE: {mean_slope:.5f}")
print(f"conductance quantum 2e^2/h: {2*e**2/h*1e6:.4f} uS")
print(f"G: {G*1e6:.4f} uS")
print(f"S from cumulant: {S0:.5e} A^2/Hz")
print(f"4kTG: {4*kT*G:.5e} A^2/Hz")
print(f"sqrt(S): {np.sqrt(S0)*1e15:.3f} fA/sqrt(Hz)")
print(f"d2I/dV2: {G2*1e3:.5f} mA/V^2")
print(f"dS/dV from noise: {S_slope:.5e} A^2/(Hz V)")
print(f"2kT*d2I/dV2: {2*kT*G2:.5e} A^2/(Hz V)")
print(f"third order, C1''' and right side: {d1[3]:.6f}, {third_right:.6f} (kT/h)")
print(f"POINT CONTACT, bias {bias*1e6:.0f} uV, A = {A_bias:.5f}")
print(f"I(+V), I(-V): {I_plus*1e9:.5f}, {I_minus*1e9:.5f} nA")
print(f"S(+V), S(-V): {S_plus:.5e}, {S_minus:.5e} A^2/Hz")
print(f"even current: {I_even*1e12:.4f} pA; odd noise: {S_odd:.4e} A^2/Hz")
print(f"odd noise*V/(4kT*even current): {finite_ratio:.5f}")
print(f"F symmetry error at chi = {chi}: {abs(F_chi-F_mirror)/abs(F_chi):.1e}")
print(f"same, left lead 20 percent hotter: {break_hot:.4f}")
print("SIZE OF NEGLECTED OR ADDED EFFECTS")
print(f"second subband, share of G: {second[1]/d1[1]:.1e}")
print(f"second subband, share of d2I/dV2: {second[2]/d1[2]:.1e}")
print(f"d2I/dV2 with fixed barrier (eta=0): {G2*mean_slope/d1[2]*1e3:.5f} mA/V^2")
print(f"hf/kT at {frequency/1e6:.0f} MHz: {h*frequency/kT:.2e}")
print(f"series {series_ohm:.0f} ohm times G: {series_ohm*G:.5f}")
print(f"warming per lead from half the Joule power, Peltier heat left out: {(hot_T-temperature)*1e3:.4f} mK")
print(f"left lead warmer by {mismatch*1e3:.0f} mK, T of right lead used:")
print(f"  S/(4kTG): {w2[0]/(2*w1[1]):.5f}")
print(f"  (dS/dV)/(2kT*d2I/dV2): {w2[1]/w1[2]:.5f}")
print("INTERACTING DOT (rates in units of left tunnel rate)")
for ratio, (b1, b2) in dot_results.items():
    print(f"right/left tunnel rate: {ratio:.1f}")
    print(f"  C1', C2(0)/2: {b1[1]:.6f}, {b2[0]/2:.6f}")
    print(f"  C1'', C2': {b1[2]:.7f}, {b2[1]:.7f}")
print("all tests passed")
```

Output:

```
MANY-ELECTRON SCATTERER, A = 1.3
transmission eigenvalues: 0.6879, 0.0415
P(1), P(-1): 0.29731, 0.08103
P(1)/P(-1), exp(A): 3.66930, 3.66930
P(2)/P(-2), exp(2A): 13.46374, 13.46374
CHAIN DYNAMICS, A = 1.60, rates in J/hbar
rate at lam = 0.70: 0.091644
rate at lam = -2.30: 0.091641
rate from energy integral: 0.091578
POINT CONTACT, inputs
temperature: 1.00 K; kT: 0.08617 meV
curvature energy: 1.00 meV; barrier top: 0.15 meV
subband spacing: 3.0 meV; eta: 0.30
POINT CONTACT, V = 0
thermal mean transmission: 0.31085
thermal mean of kT*dtau/dE: 0.09877
conductance quantum 2e^2/h: 77.4809 uS
G: 24.0849 uS
S from cumulant: 1.33011e-27 A^2/Hz
4kTG: 1.33011e-27 A^2/Hz
sqrt(S): 36.471 fA/sqrt(Hz)
d2I/dV2: 35.52401 mA/V^2
dS/dV from noise: 9.80924e-25 A^2/(Hz V)
2kT*d2I/dV2: 9.80924e-25 A^2/(Hz V)
third order, C1''' and right side: 0.005885, 0.005885 (kT/h)
POINT CONTACT, bias 50 uV, A = 0.58023
I(+V), I(-V): 1.24988, -1.16116 nA
S(+V), S(-V): 1.40594e-27, 1.30707e-27 A^2/Hz
even current: 44.3609 pA; odd noise: 4.9437e-29 A^2/Hz
odd noise*V/(4kT*even current): 1.00896
F symmetry error at chi = 2.5: 1.7e-16
same, left lead 20 percent hotter: 0.0519
SIZE OF NEGLECTED OR ADDED EFFECTS
second subband, share of G: 1.4e-08
second subband, share of d2I/dV2: 2.4e-08
d2I/dV2 with fixed barrier (eta=0): 88.81003 mA/V^2
hf/kT at 1 MHz: 4.80e-05
series 200 ohm times G: 0.00482
warming per lead from half the Joule power, Peltier heat left out: 0.1279 mK
left lead warmer by 20 mK, T of right lead used:
  S/(4kTG): 1.00945
  (dS/dV)/(2kT*d2I/dV2): 1.04101
INTERACTING DOT (rates in units of left tunnel rate)
right/left tunnel rate: 0.3
  C1', C2(0)/2: 0.075363, 0.075363
  C1'', C2': -0.0000949, -0.0000949
right/left tunnel rate: 3.0
  C1', C2(0)/2: 0.244930, 0.244930
  C1'', C2': 0.0412237, 0.0412237
all tests passed
```
